# Interface Charge and the Memory Window of a Ferroelectric Transistor: a program that tests the result

```python
"""
Result under test: in a gate / ferroelectric / interlayer / p-silicon stack,
  V_T = V_FB + 2 phi_B + Q_th (1/C_F + 1/C_I) - (P + sigma)/C_F,
so interface charge sigma shifts the threshold by -sigma/C_F at held P, and
the memory window V_T(P<0) - V_T(P>0) vanishes if sigma = -P in each state.
P: polarization, positive from gate to channel; sigma: trapped sheet charge at
the ferroelectric-interlayer interface; C_F, C_I: areal capacitances;
Q_th: magnitude of the silicon charge at threshold; phi_B: bulk potential.
Internal units: cm, V, C, F (per cm2 where areal); the tunnelling and
confinement estimates use nm for length.
The reference side is a nonlinear Poisson solution of the whole stack.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros
from scipy.stats import norm

q = sc.e
eps0 = sc.epsilon_0 / 100.0
nm = 1e-7
uC = 1e-6
MV = 1e6

# rough typical parameters of a hafnium-zirconium-oxide transistor on silicon
t_F, t_I = 10 * nm, 1 * nm
k_F, k_I, k_S = 30.0, 3.9, 11.7
eps_F, eps_I, eps_S = k_F * eps0, k_I * eps0, k_S * eps0
P_r = 20 * uC
E_c = 1.2 * MV
E_c_spread = 0.2 * MV
N_A = 5e17
work_function, affinity, gap = 4.5, 4.05, 1.12
n_i_300 = 1e10
compensation = 0.92
C_F, C_I = eps_F / t_F, eps_I / t_I


def silicon(T):
    """Thermal voltage, bulk potential, bulk electron density, flat band."""
    vt = sc.k * T / q
    vt300 = sc.k * 300.0 / q
    n_i = n_i_300 * (T / 300) ** 1.5 * np.exp(-gap / 2 * (1 / vt - 1 / vt300))
    phi_b = vt * np.log(N_A / n_i)
    return vt, phi_b, n_i**2 / N_A, work_function - affinity - gap / 2 - phi_b


def solve_stack(V_G, P, sheets, d_I=t_I, T=300.0):
    """Newton solution; sheets maps offset from the interface to charge."""
    vt, phi_b, n0, V_FB = silicon(T)
    x = np.concatenate([
        np.linspace(0, t_F, 21),
        t_F + np.linspace(0, d_I, 11)[1:],
        t_F + d_I + 200 * nm * np.linspace(0, 1, 401)[1:] ** 2])
    surf = 30
    h = np.diff(x)
    eps = np.full(h.size, eps_S)
    eps[:20], eps[20:30] = eps_F, eps_I
    pol = np.zeros(h.size)
    pol[:20] = P
    cap = eps / h
    vol = np.zeros(x.size)
    vol[surf:-1] += h[surf:] / 2
    vol[surf + 1:] += h[surf:] / 2
    fixed = np.zeros(x.size)
    for offset, charge in sheets.items():
        node = int(np.argmin(abs(x - t_F - offset)))
        assert abs(x[node] - t_F - offset) < 1e-4 * nm
        fixed[node] += charge
    phi = np.zeros(x.size)
    phi[0] = V_G - V_FB
    for _ in range(500):
        n, p = np.zeros(x.size), np.zeros(x.size)
        n[surf:] = n0 * np.exp(phi[surf:] / vt)
        p[surf:] = N_A * np.exp(-phi[surf:] / vt)
        rho = q * (p - n - N_A + n0)
        D = cap * (phi[:-1] - phi[1:]) + pol
        res = D[:-1] - D[1:] + (fixed + rho * vol)[1:-1]
        ab = np.zeros((3, x.size - 2))
        ab[0, 1:] = cap[1:-1]
        ab[2, :-1] = cap[1:-1]
        ab[1] = -(cap[:-1] + cap[1:]) - (q * (p + n) / vt * vol)[1:-1]
        step = solve_banded((1, 1), ab, -res)
        size = np.max(abs(step))
        step[surf - 1:] = np.clip(step[surf - 1:], -0.1, 0.1)
        phi[1:-1] += step
        if size < 1e-9:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    n_sheet = np.sum(n0 * np.exp(phi[surf:] / vt) * vol[surf:])
    return {"psi": phi[surf], "n_sheet": n_sheet,
            "E_F": (phi[0] - phi[1]) / h[0],
            "E_I": (phi[surf - 1] - phi[surf]) / h[surf - 1]}


def threshold(P, sheets, d_I=t_I, T=300.0, density=None):
    """Gate voltage at psi_s = 2 phi_B, or at a given electron density."""
    def miss(V):
        s = solve_stack(V, P, sheets, d_I, T)
        if density is None:
            return s["psi"] - 2 * silicon(T)[1]
        return np.log(s["n_sheet"] / density)
    return brentq(miss, -12, 12, xtol=1e-11, rtol=1e-13)


def silicon_charge(T=300.0):
    return np.sqrt(4 * eps_S * q * N_A * silicon(T)[1])


def threshold_formula(P, sigma, d_I=t_I, T=300.0):
    _, phi_b, _, V_FB = silicon(T)
    return (V_FB + 2 * phi_b + silicon_charge(T) * (1 / C_F + d_I / eps_I)
            - (P + sigma) / C_F)


# shift and absolute threshold against the Poisson solution
worst_shift = worst_abs = 0.0
for P, d_I, T in [(0.0, t_I, 300.0), (5 * uC, 2 * t_I, 300.0),
                  (-8 * uC, t_I, 358.0)]:
    base = threshold(P, {}, d_I, T)
    worst_abs = max(worst_abs, abs(base - threshold_formula(P, 0, d_I, T)))
    for sigma in (2 * uC, -3 * uC):
        shift = threshold(P, {0.0: sigma}, d_I, T) - base
        worst_shift = max(worst_shift, abs(shift + sigma / C_F))
assert worst_shift < 1e-7
assert worst_abs < 1e-3

# another threshold criterion: fixed sheet density of electrons
shift_density = (threshold(3 * uC, {0.0: -2 * uC}, density=1e12)
                 - threshold(3 * uC, {}, density=1e12))
assert abs(shift_density - 2 * uC / C_F) < 1e-7


def window(sig_plus, sig_minus, offset=0.0):
    return (threshold(-P_r, {offset: sig_minus})
            - threshold(P_r, {offset: sig_plus}))


# window: partial, common, complete and excessive compensation
sig = compensation * P_r
V_plus = threshold(P_r, {0.0: -sig})
V_minus = threshold(-P_r, {0.0: sig})
MW = V_minus - V_plus
assert abs(MW - 2 * (1 - compensation) * P_r / C_F) < 1e-7
common = -1 * uC
assert abs(window(-sig + common, sig + common) - MW) < 1e-7
MW_full = window(-P_r, P_r)
assert abs(MW_full) < 1e-7
MW_over = window(-1.05 * P_r, 1.05 * P_r)
assert abs(MW_over + 0.1 * P_r / C_F) < 1e-7

# ferroelectric fields at threshold and at zero gate voltage
read_plus = solve_stack(V_plus, P_r, {0.0: -sig})
read_minus = solve_stack(V_minus, -P_r, {0.0: sig})
rest_plus = solve_stack(0.0, P_r, {0.0: -sig})
rest_minus = solve_stack(0.0, -P_r, {0.0: sig})
assert abs(t_F * (read_minus["E_F"] - read_plus["E_F"]) - MW) < 1e-6
for state in (read_plus, read_minus, rest_plus, rest_minus):
    assert abs(state["E_F"]) < E_c
V_bare = threshold(P_r, {})
E_bare = solve_stack(V_bare, P_r, {})["E_F"]
Q_th = silicon_charge()
assert abs(E_bare - (Q_th - P_r) / eps_F) < 1e-3 * MV

# least symmetric compensation that holds both states at threshold
c_min = 1 - (eps_F * E_c - Q_th) / P_r
V_lim = threshold(-P_r, {0.0: c_min * P_r})
E_lim = solve_stack(V_lim, -P_r, {0.0: c_min * P_r})["E_F"]
assert abs(E_lim - E_c) < 1e-3 * MV
MW_lim = window(-c_min * P_r, c_min * P_r)
assert MW_lim < 2 * E_c * t_F

# charge half a nanometre away from the interface
depth = 0.5 * nm
V_none = threshold(0.0, {})
ratio_F = (threshold(0.0, {-depth: uC}) - V_none) / (-uC / C_F)
ratio_I = (threshold(0.0, {depth: uC}) - V_none) / (-uC / C_F)
assert abs(ratio_F - (t_F - depth) / t_F) < 1e-6
assert abs(ratio_I - (1 + depth * C_F / eps_I)) < 1e-6
MW_deep = window(-sig, sig, -depth)
MW_full_deep = window(-P_r, P_r, -depth)
assert abs(MW_full_deep - 2 * P_r * depth / eps_F) < 1e-6


# back-switching in the laterally averaged field, normal spread of E_c
def opposing_field(sign, flipped):
    P = sign * P_r * (1 - 2 * flipped)
    return -sign * (Q_th - P + sign * sig) / eps_F


def flipped_fraction(sign):
    return brentq(lambda f: norm.cdf((opposing_field(sign, f) - E_c)
                                     / E_c_spread) - f, 0, 0.5)


f_plus, f_minus = flipped_fraction(1), flipped_fraction(-1)
count = 200000
coercive = norm.ppf((np.arange(count) + 0.5) / count, E_c, E_c_spread)
for sign, f in ((1, f_plus), (-1, f_minus)):
    done = np.arange(count) / count
    first_stable = np.argmax(opposing_field(sign, done) <= coercive)
    assert abs(first_stable / count - f) < 2e-5
MW_spread = MW - 2 * P_r * (f_plus + f_minus) / C_F

# write pulse: interlayer field and the trapping that limits it
V_write, E_break = 4.0, 10 * MV
E_I_write = solve_stack(V_write, P_r, {0.0: -sig})["E_I"]
sig_write = brentq(lambda s: solve_stack(V_write, P_r, {0.0: s})["E_I"]
                   - E_break, -P_r - 12 * uC, -P_r + 5 * uC)
V_after = threshold(P_r, {0.0: sig_write})
bend_allowance = 0.3

# tunnelling through the interlayer, flat barrier
m_ox, barrier, attempt = 0.5 * sc.m_e, 3.1, 1e-13
kappa = np.sqrt(2 * m_ox * barrier * q) / sc.hbar * 1e-9


def transmission(L):
    k = np.sqrt(2 * m_ox * 0.1 * q) / sc.hbar * 1e-9
    up, dn, out = np.exp(kappa * L), np.exp(-kappa * L), np.exp(1j * k * L)
    M = np.array([[1, -1, -1, 0], [-1j * k, -kappa, kappa, 0],
                  [0, up, dn, -out],
                  [0, kappa * up, -kappa * dn, -1j * k * out]])
    return abs(np.linalg.solve(M, np.array([-1, -1j * k, 0, 0]))[3]) ** 2


slope = np.log(transmission(1.0) / transmission(2.0))
assert abs(slope / (2 * kappa) - 1) < 1e-4
tau = [attempt * np.exp(2 * kappa * L) for L in (1.0, 2.0)]

# confinement in the surface field, heavy mass normal to a (100) surface
F = Q_th / eps_S * 1e-7
kin = sc.hbar**2 / (2 * 0.916 * sc.m_e) / q * 1e18
E_well = -ai_zeros(1)[0][0] * (kin * F**2) ** (1 / 3)
z = np.linspace(0, 20, 1001)[1:-1]
dz = z[1] - z[0]
E_num = eigh_tridiagonal(2 * kin / dz**2 + F * z,
                         np.full(z.size - 1, -kin / dz**2),
                         select="i", select_range=(0, 0))[0][0]
assert abs(E_num / E_well - 1) < 1e-3

N_c = 2 * (1.08 * sc.m_e * sc.k * 300 / (2 * np.pi * sc.hbar**2)) ** 1.5 * 1e-6
dV_hot = threshold_formula(0, 0, T=358.0) - threshold_formula(0, 0)
shift_1e12 = threshold(0.0, {0.0: -q * 1e12}) - V_none


def show(label, value, unit, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}")


print("INPUTS (rough typical values)")
print(f"thickness FE, interlayer: {t_F/nm:.1f}, {t_I/nm:.1f} nm")
print(f"relative permittivity FE, SiO2, Si: {k_F}, {k_I}, {k_S}")
print(f"P_r: {P_r/uC:.1f} uC/cm2; E_c: {E_c/MV:.1f} MV/cm")
print(f"N_A: {N_A:.1e} cm^-3; n_i(300 K): {n_i_300:.1e} cm^-3")
print(f"work function, affinity, gap: {work_function}, {affinity}, {gap} eV")
print("STACK AND THRESHOLD, 300 K")
print(f"C_F, C_I: {C_F/uC:.3f}, {C_I/uC:.3f} uF/cm2")
print(f"phi_B, V_FB: {silicon(300)[1]:.3f}, {silicon(300)[3]:.3f} V")
show("Q_th", Q_th / uC, "uC/cm2")
show("V_T with P = sigma = 0 (Poisson)", V_none, "V", ".4f")
show("same from formula", threshold_formula(0, 0), "V", ".4f")
show("largest error of shift formula", worst_shift, "V", ".1e")
show("shift by 1e12 electrons/cm2", shift_1e12 * 1e3, "mV", ".1f")
print("WINDOW")
show("compensation", 100 * compensation, "%", ".0f")
print(f"trapped charge: {sig/uC:.2f} uC/cm2 = {sig/q:.2e} e/cm2")
print(f"V_T for P>0, P<0: {V_plus:.3f}, {V_minus:.3f} V")
show("window", MW, "V")
show("window without traps if P could be held", 2 * P_r / C_F, "V", ".2f")
show("window at complete compensation, magnitude", abs(MW_full), "V", ".6f")
show("window at 105 % compensation", MW_over, "V")
print("FERROELECTRIC FIELD (P>0, P<0)")
print(f"at threshold: {read_plus['E_F']/MV:.3f}, "
      f"{read_minus['E_F']/MV:.3f} MV/cm")
print(f"at V_G = 0: {rest_plus['E_F']/MV:.3f}, "
      f"{rest_minus['E_F']/MV:.3f} MV/cm")
show("at threshold, P>0, no traps", E_bare / MV, "MV/cm", ".2f")
show("least symmetric compensation", 100 * c_min, "%", ".1f")
show("window there", MW_lim, "V")
show("ceiling 2 E_c t_F", 2 * E_c * t_F, "V", ".2f")
print("NEGLECTED EFFECTS")
print(f"shift ratio, charge 0.5 nm into FE, SiO2: {ratio_F:.3f}, {ratio_I:.3f}")
show("window, charge 0.5 nm into FE, if P could be held", MW_deep, "V")
show("same, complete compensation", MW_full_deep, "V")
show("window gain if 1 % of trapped charge leaves",
     0.02 * sig / C_F, "V")
show("spread of E_c", E_c_spread / MV, "MV/cm", ".1f")
print(f"switched back in average field, P>0, P<0: {100*f_plus:.3f}, {100*f_minus:.3f} %")
show("window with back-switching in average field", MW_spread, "V")
show("interlayer field at threshold", read_plus["E_I"] / MV, "MV/cm", ".2f")
print(f"interlayer field, {V_write:.0f} V pulse, charge as at read: "
      f"{E_I_write/MV:.1f} MV/cm")
show("rough breakdown field", E_break / MV, "MV/cm", ".0f")
show("sigma that holds the pulse there", sig_write / uC, "uC/cm2", ".1f")
show("V_T just after pulse with that sigma", V_after, "V", ".1f")
print(f"sigma uncertainty for {bend_allowance} V extra band bending: "
      f"{bend_allowance*C_F/uC:.1f} uC/cm2")
print(f"tunnelling: mass {m_ox/sc.m_e:.1f} m_e, barrier {barrier} eV, "
      f"attempt time {attempt:.0e} s")
print(f"tunnelling time, 1 and 2 nm: {tau[0]:.0e}, {tau[1]:.0e} s")
show("confinement level at threshold", E_well * 1e3, "meV", ".0f")
show("surface electron density at threshold / N_c", N_A / N_c, "", ".3f")
show("change of both V_T, 300 to 358 K", dV_hot * 1e3, "mV", ".0f")
print("tests ok")
```

Printed output:

```
INPUTS (rough typical values)
thickness FE, interlayer: 10.0, 1.0 nm
relative permittivity FE, SiO2, Si: 30.0, 3.9, 11.7
P_r: 20.0 uC/cm2; E_c: 1.2 MV/cm
N_A: 5.0e+17 cm^-3; n_i(300 K): 1.0e+10 cm^-3
work function, affinity, gap: 4.5, 4.05, 1.12 eV
STACK AND THRESHOLD, 300 K
C_F, C_I: 2.656, 3.453 uF/cm2
phi_B, V_FB: 0.458, -0.568 V
Q_th: 0.390 uC/cm2
V_T with P = sigma = 0 (Poisson): 0.6081 V
same from formula: 0.6081 V
largest error of shift formula: 3.6e-13 V
shift by 1e12 electrons/cm2: 60.3 mV
WINDOW
compensation: 92 %
trapped charge: 18.40 uC/cm2 = 1.15e+14 e/cm2
V_T for P>0, P<0: 0.006, 1.210 V
window: 1.205 V
window without traps if P could be held: 15.06 V
window at complete compensation, magnitude: 0.000000 V
window at 105 % compensation: -0.753 V
FERROELECTRIC FIELD (P>0, P<0)
at threshold: -0.456, 0.749 MV/cm
at V_G = 0: -0.456, 0.591 MV/cm
at threshold, P>0, no traps: -7.38 MV/cm
least symmetric compensation: 86.0 %
window there: 2.106 V
ceiling 2 E_c t_F: 2.40 V
NEGLECTED EFFECTS
shift ratio, charge 0.5 nm into FE, SiO2: 0.950, 1.385
window, charge 0.5 nm into FE, if P could be held: 1.897 V
same, complete compensation: 0.753 V
window gain if 1 % of trapped charge leaves: 0.139 V
spread of E_c: 0.2 MV/cm
switched back in average field, P>0, P<0: 0.010, 0.463 %
window with back-switching in average field: 1.134 V
interlayer field at threshold: 1.13 MV/cm
interlayer field, 4 V pulse, charge as at read: 17.5 MV/cm
rough breakdown field: 10 MV/cm
sigma that holds the pulse there: -23.0 uC/cm2
V_T just after pulse with that sigma: 1.8 V
sigma uncertainty for 0.3 V extra band bending: 0.8 uC/cm2
tunnelling: mass 0.5 m_e, barrier 3.1 eV, attempt time 1e-13 s
tunnelling time, 1 and 2 nm: 3e-08, 1e-02 s
confinement level at threshold: 91 meV
surface electron density at threshold / N_c: 0.018 
change of both V_T, 300 to 358 K: -36 mV
tests ok
```
